# Finding a quantum well's interdiffusion length from its blueshift by bracketing

## Definitions and conventions

A GaAs well of width $L$ lies between thick barriers of Al fraction $x_0$, with $z=0$ at its centre. During an anneal of duration $t$, aluminium and gallium interdiffuse with a constant diffusivity $D$. Define

$$s=Dt,\qquad L_d=\sqrt{s}.$$

With this convention the diffusion kernel has standard deviation $\sqrt2\,L_d$. A prime means $d/dz$.

Photoluminescence gives the photon energy $E_g+E_e+E_h-E_b$: the GaAs gap, the electron and heavy-hole confinement energies, and minus the exciton binding energy. Both spectra are assumed to be taken at the same temperature, and $E_b$ is first taken as unchanged by the anneal. The blueshift is then

$$S(L_d)=E_e(L_d)+E_h(L_d)-E_e(0)-E_h(0).$$

For each carrier, energy is measured from its GaAs band edge, upward for electrons and downward for holes. Edge and mass are linear in the Al fraction $x$:

$$V=ax,\qquad m=m_0+bx,\qquad a>0,\ b\ge0.$$

Masses are in units of the free-electron mass $m_e$, and $C=\hbar^2/(2m_e)=38.10$ meV nm². In this parabolic one-band model the envelope $\psi$ obeys

$$-C\left(\frac{\psi'}{m}\right)'+V\psi=E\psi,\qquad J\equiv\frac{\psi'}{m},$$

with $\psi$ and $J$ continuous.

The example has $L=8.0$ nm, $x_0=0.30$, a 60 s anneal and a chosen blueshift of 40 meV at 77 K. The band slopes are $a_e=812.5$ and $a_h=437.5$ meV. The masses are $0.067+0.083x$ for electrons and $0.35+0.40x$ for heavy holes. These are rough typical GaAs/AlGaAs values.

## The profile

The initial Al fraction is $x_0$ minus a rectangle of height $x_0$ on $|z|<L/2$. Diffusion is linear, so the rectangle is convolved with the kernel $e^{-(z-z')^2/4s}/\sqrt{4\pi s}$. Substituting $u=(z'-z)/(2L_d)$,

$$\int_{-L/2}^{L/2}\frac{e^{-(z-z')^2/4s}}{\sqrt{4\pi s}}dz'=\frac1{\sqrt\pi}\int_{-(L/2+z)/2L_d}^{(L/2-z)/2L_d}e^{-u^2}du .$$

Since $\mathrm{erf}(y)=(2/\sqrt\pi)\int_0^y e^{-u^2}du$ is odd,

$$x=x_0\left\{1-\tfrac12\left[\mathrm{erf}\frac{L/2-z}{2L_d}+\mathrm{erf}\frac{L/2+z}{2L_d}\right]\right\}.$$

Its gradient is

$$x'=\frac{x_0}{2L_d\sqrt\pi}\left[e^{-(z-L/2)^2/4s}-e^{-(z+L/2)^2/4s}\right].$$

For $z>0$ the first exponential is the larger, so $x'>0$. The composition rises outward on both sides.

## The naive scheme: one derivative at the start

The simplest inversion expands $S$ to first order in $s$. This needs $dE/ds$. For normalized $\psi$,

$$E=\int\left[\frac{C}{m}\psi'^2+V\psi^2\right]dz .$$

Let $\chi=\partial\psi/\partial s$. The change of $\psi$ contributes $2\int(C\psi'\chi'/m+V\psi\chi)dz$. Integration by parts and the wave equation turn this into $2E\int\psi\chi\,dz$, which vanishes because the norm is fixed. Only the explicit changes of $V$ and $1/m$ remain. The diffusion equation in the variable $s$ reads $\partial x/\partial s=x''$, so

$$\frac{\partial V}{\partial s}=ax'',\qquad \frac{\partial}{\partial s}\frac1m=-\frac{bx''}{m^2}.$$

Using $\psi'^2/m^2=J^2$,

$$\frac{dE}{ds}=\int x''\left(a\psi^2-CbJ^2\right)dz .$$

The first term comes from the moving band edge, the second from the changing mass. A heavier mass lowers the energy and a lighter one raises it. Diffusion makes the well heavier and the nearby barrier lighter, so the sign of the second term depends on where $J^2$ is large. Integrate by parts; the boundary term vanishes because $x'$ does so far away:

$$\frac{dE}{ds}=-\int x'\left(2a\psi\psi'-2CbJJ'\right)dz .$$

Insert $\psi'=mJ$ and, from the wave equation, $CJ'=(V-E)\psi$:

$$\frac{dE}{ds}=-2\int x'\psi J\left[am-b(V-E)\right]dz .$$

The bracket is $am_0+abx-abx+bE=am_0+bE$. The position-dependent parts cancel, leaving

$$\frac{dE}{ds}=-2(am_0+bE)\int x'\psi J\,dz. \tag{1}$$

This identity was compared with differences of computed eigenvalues for both carriers at $L_d=1$, 1.37 and 3 nm. The largest relative discrepancy was $2.5\times10^{-5}$.

As $L_d\to0$, $x'$ tends to $x_0[\delta(z-L/2)-\delta(z+L/2)]$. The product $\psi J$ is odd and continuous, so the two interfaces contribute equally:

$$\kappa\equiv\left.\frac{dE}{ds}\right|_{0}=-4x_0(am_0+bE)\,(\psi J)_{z=L/2}.$$

In the abrupt well, $\psi=A\cos kz$ with $k^2=m_0E/C$. Outside, $\psi$ decays as $e^{-q|z|}$, with $q^2=m_b(ax_0-E)/C$ and $m_b=m_0+bx_0$. Put $\theta=kL/2$. Continuity of $\psi$ and $J$ gives

$$\frac{k\sin\theta}{m_0}=\frac{q\cos\theta}{m_b},$$

whose lowest roots are 41.63 meV for the electron and 10.49 meV for the hole. Integrating $\psi^2$ over the well and both tails gives

$$A^{-2}=\frac L2+\frac{\sin2\theta}{2k}+\frac{\cos^2\theta}{q}.$$

Since $J=-Ak\sin\theta/m_0$ just inside the right-hand interface,

$$\kappa=4x_0(am_0+bE)\frac{A^2k\sin\theta\cos\theta}{m_0}.$$

For the electron, $k=0.271$ nm⁻¹, $q=0.698$ nm⁻¹, $\theta=1.082$ and $A^2=0.171$ nm⁻¹. The prefactor is $4(0.30)(54.44+3.46)=69.5$ meV and the fraction is 0.286 nm⁻², giving $\kappa_e=19.9$ meV/nm². The hole gives $\kappa_h=10.1$ meV/nm². The naive answer is therefore

$$L_d\approx\sqrt{\frac{S}{\kappa_e+\kappa_h}}=\sqrt{\frac{40}{29.98}}=1.155\ \text{nm}.$$

## What goes wrong

Solving the wave equations on the diffused profile shows how quickly this law loses accuracy. At $L_d=0.5$ nm it predicts $29.98\times0.25=7.5$ meV, whereas the computed shift is 6.0 meV. At 2 nm it predicts 120 meV against 75 meV. It overestimates the shift at a given length, and so underestimates the length at a given shift.

It also answers questions that have no answer. A 330 meV shift would be assigned about 3.3 nm, although this well cannot shift so far, as shown below.

Newton's method in $L_d$, started from the unannealed well, does not cure this. Because

$$\frac{dS}{dL_d}=2L_d\frac{dS}{ds},$$

the derivative is zero at the starting point and the first step is undefined. Using $s$ as the variable removes that zero, but a guarantee of convergence would need information about the curvature of $S(s)$, which has not been established here. Bisection needs less: continuity and two lengths whose shifts enclose the measured one. For every permitted shift to have only one answer, $S$ must also be strictly monotonic.

## Why one shift gives one length

Equation (1) settles this. The ground state can be chosen positive and is even, so $J(0)=0$. Its energy exceeds the minimum $V(0)$, because the kinetic term is positive, and lies below the barrier edge.

A bound state exists at every finite $L_d$. To see this, use the trial function $\sqrt\alpha\,e^{-\alpha|z|}$. Its kinetic energy is at most $C\alpha^2/m_0$. Diffusion conserves $\int(x_0-x)dz=x_0L$, so for small $\alpha$ its potential energy relative to the barrier approaches $-\alpha ax_0L$. The linear negative term wins when $\alpha$ is small enough.

On $z>0$, $V$ rises through $E$ once. Since $CJ'=(V-E)\psi$, the flux variable $J$ first falls from zero and then rises back to zero at infinity. It is therefore negative at every finite $z>0$. There $x'>0$, so $x'\psi J<0$; on the other side $x'$ and $J$ both change sign and the product stays negative. Finally $am_0+bE>0$, because $V\ge0$ makes $E$ positive. Hence $dE/ds>0$ for each carrier.

Physically, interdiffusion brings aluminium into the region where the carrier density is high and removes it from the tails. In the 8 nm example the changing mass opposes the rise in energy. In a much narrower well, where the envelope reaches far into the barrier, it can add to the rise instead. With linear laws it cannot reverse the rise in either case.

Linearity matters. If $V(x)$ and $m(x)$ are curved, the bracket in the derivation of (1) becomes $m\,dV/dx-(V-E)\,dm/dx$, which is no longer constant and must stay inside the integral. The integration by parts also adds

$$-\int x'^2\left(\frac{d^2V}{dx^2}\psi^2-C\frac{d^2m}{dx^2}J^2\right)dz .$$

An upward-curved band edge makes the first part negative. Monotonicity must then be checked for the laws in use.

## The upper limit

At the well centre,

$$V(0)=ax_0\left[1-\mathrm{erf}\frac{L}{4L_d}\right].$$

As $L_d\to\infty$ this tends to $ax_0$. The energy is squeezed between $V(0)$ and $ax_0$, so it tends to $ax_0$ too. The shift approaches, without reaching,

$$S_{\max}=(a_e+a_h)x_0-E_e(0)-E_h(0).$$

Here this is $375-41.6-10.5=322.9$ meV. Every shift strictly between zero and $S_{\max}$ has exactly one length within this model. A value outside that interval signals a wrong parameter, a wrong peak assignment or missing physics, and the search should reject it.

The approach to the ceiling follows from $\mathrm{erf}(y)\approx2y/\sqrt\pi$ at small $y$. The remaining well depth for one carrier is

$$d\approx\frac{ax_0L}{2\sqrt\pi L_d}.$$

Near its centre the wide well is approximately $ax_0-d+dz^2/(4s)$. For $-C\psi''/m+\beta z^2\psi$ the lowest energy is $\sqrt{C\beta/m}$, so here the confinement energy is $\sqrt{Cd/m}/(2L_d)$. It scales as $L_d^{-3/2}$ and becomes small beside $d\propto L_d^{-1}$. To leading order,

$$S_{\max}-S\approx\frac{(a_e+a_h)x_0L}{2\sqrt\pi L_d}.$$

At $L_d=4$ nm this gives 212 meV, whereas the computed deficit is 161 meV, so the asymptotic regime has not yet been reached. The limit nevertheless shows that $dS/dL_d$ falls as $L_d^{-2}$ at large length. Inversion becomes sensitive to measurement error near both ends of the permitted interval.

## A discretization that respects the interfaces

Writing the kinetic term as $-(C/m)\psi''$ would introduce another error. At an abrupt interface it makes $\psi'$ continuous instead of $\psi'/m$. The cure is to discretize the flux.

Put unknowns at cell centres $z_i=(i+\tfrac12)h$, with $i=0,1,\ldots$. Across the face between two cells, $\psi_{i+1}-\psi_i=\int mJ\,dz$. Taking $J$ constant over this short distance gives

$$J_{i+1/2}=\frac{\psi_{i+1}-\psi_i}{h\,(m_i+m_{i+1})/2}.$$

Integrating the wave equation over cell $i$ and dividing by $h$ gives

$$-\frac Ch\left(J_{i+1/2}-J_{i-1/2}\right)+V_i\psi_i=E\psi_i .$$

This is a symmetric tridiagonal eigenvalue problem, because neighbouring cells share the same face flux. Evenness sets $J=0$ at $z=0$. At the outer wall $\psi=0$, half a cell beyond the last centre, so $J=-2\psi_N/(hm_N)$ there, where $N$ labels the last cell.

The resulting search is:

1. Find $E_e(0)$ and $E_h(0)$ from the abrupt matching condition. Reject $S\le0$ or $S\ge S_{\max}$.
2. Start with the bracket from 0 to 1 nm. While the shift at its upper end is too small, make that end the new lower end and double the upper one.
3. At the midpoint, build $x(z)$, solve both eigenvalue problems and compare the shift with $S$. Keep the half that encloses $S$.
4. Stop when the bracket is narrower than $10^{-7}$ nm. If the doubling reaches lengths comparable with the box, enlarge the box.

## The worked inversion

The computed shifts are 22.1 meV at 1 nm and 75.2 meV at 2 nm, so one doubling brackets 40 meV. After 24 halvings the width is $2^{-24}=6\times10^{-8}$ nm. The result is

$$L_d=1.373\ \text{nm},\qquad D=\frac{L_d^2}{t}=\frac{1.885\times10^{-14}\ \text{cm}^2}{60\ \text{s}}=3.14\times10^{-16}\ \text{cm}^2/\text{s}.$$

The electron level has risen from 41.6 to 67.7 meV and the hole level from 10.5 to 24.5 meV. The centre contains an Al fraction of only 0.012, so most of this shift comes from reshaped walls rather than a raised floor: that floor lies just $1250\times0.0118\approx15$ meV higher, both bands together. Relative to the full solution, the naive length is 16% low and its diffusivity 29% low.

The mesh is 0.05 nm and the half-box 40 nm. Halving the mesh changes $L_d$ by $-2.3\times10^{-5}$ nm; enlarging the box by half produces no visible change. A cosine-basis solution with a different root finder also gives 1.3728 nm. Diffusing the initial step numerically to the recovered $s$, without using error functions, returns a shift of 39.99 meV.

The measurement sensitivity follows from $dS/ds=19.3$ meV/nm² at the solution:

$$\frac{\delta L_d}{\delta S}=\frac1{2(1.373)(19.3)}=0.019\ \text{nm/meV}.$$

A 1 meV reading error thus changes the length by 1.4%. Around a 5 meV shift the same error changes it by 0.049 nm. Since the length there is below 0.5 nm, that is roughly a tenth of it or more.

## How far the model can be trusted

An 8 nm well with 30% aluminium is an ordinary GaAs/AlGaAs structure. The anneal temperature is not specified, so the diffusivity describes this one anneal and gives no activation energy. Real interdiffusion can depend on composition, surface cap and point defects, which breaks the constant-$D$ assumption. Suppose $D/D_0=0.5+x/x_0$, a threefold range, with $D_0t$ held at the recovered $L_d^2$. Read with the constant-$D$ model, the resulting blueshift gives a length 0.099 nm, or 7%, too small relative to $\sqrt{D_0t}$. The sign depends on the assumed trend: with $D/D_0=1.5-x/x_0$ the length comes out 0.070 nm too large.

The other estimates change one setting at a time, with the observed shift held at 40 meV:

- A well narrower or wider by 0.283 nm, one monolayer, changes $L_d$ by $-0.047$ or $+0.048$ nm.
- If the annealed sample was 5 K warmer, its gap was 1.3 meV smaller. Correcting for this raises $L_d$ by 0.024 nm.
- Changing the conduction-band share of the gap difference from 0.65 to 0.60 raises $L_d$ by 0.007 nm.
- The real gap is not exactly linear in $x$. Replacing the gap difference $1250x$ by a typical curved law, $1155x+370x^2$ meV, raises $L_d$ by about 0.06 nm, or 4%. With this curved law the shift first dips below zero by a few hundredths of a meV, at lengths of a few hundredths of a nanometre. Strict monotonicity therefore fails there, far from the 40 meV solution.
- Both of these gap laws are room-temperature fits, giving 375 and 380 meV at $x=0.3$. Low-temperature laws in common use give about 420 to 430 meV and move the length the other way. The law $1360x+220x^2$ meV lowers $L_d$ by 0.06 nm, or 5%. The law $1580x-x(1-x)(-127+1310x)$ meV, which is steeper at small $x$, lowers it by 0.20 nm, or 15%. This is the largest length change in this section.
- Letting the electron mass grow with energy above the local valence edge lowers the predicted shift by 0.34 meV and raises $L_d$ by 0.006 nm.
- A variational exciton estimate, with pair mass 0.05 and dielectric constant 12.9, gives binding energies of 9.1 meV before and 9.3 meV after. Including the difference raises $L_d$ by 0.004 nm.

After annealing, with a light-hole mass $0.09+0.06x$, the light-hole level lies 17.9 meV above the heavy-hole level. Mass slopes closer to the [001] values, 0.12 for heavy and 0.095 for light holes, give 16.6 meV instead; the heavy-hole change alters $L_d$ by only 0.003 nm. With a thermal energy of 6.6 meV, the Boltzmann factor for 17.9 meV is 0.067, before any difference in density of states is included. This supports assigning the main peak to heavy holes, though a weak light-hole contribution may remain.

The model places the emission before the anneal near 1.55 eV, or 800 nm. Adding the chosen 40 meV shift puts it near 1.59 eV, or 780 nm, afterwards. Strain, built-in fields, interface roughness, carrier filling and valence-band mixing are not included. The third decimal of $L_d$ therefore describes the numerical solution; for a real sample, the estimates above already put the uncertainty at several per cent, and at up to about 15% through the choice of gap law. The numerical output below lists the values computed with the linear gap law.

## Values computed for the example and the checks

```
well width: 8.0 nm
barrier Al fraction: 0.30
measured blueshift (chosen): 40.0 meV
anneal 60 s; PL temperature 77 K
band slopes e, hh: 812.5, 437.5 meV
electron mass: 0.067 + 0.083 x
heavy-hole mass: 0.35 + 0.40 x
light-hole mass: 0.09 + 0.06 x
pair mass 0.05; dielectric constant 12.9
hbar^2/(2 m_e): 38.100 meV nm^2
levels before e, hh: 41.63, 10.49 meV
levels after e, hh: 67.67, 24.45 meV
blueshift ceiling: 322.9 meV
Ld (nm), centre Al fraction, e (meV), hh (meV), blueshift (meV)
  0.5  0.0000  45.70  12.43  6.01
  1.0  0.0014  56.34  17.89  22.12
  2.0  0.0472  89.36  37.99  75.24
  3.0  0.1037  120.04  57.52  125.44
  4.0  0.1439  142.40  71.54  161.82
recovered Ld: 1.3728 nm
Ld by cosine basis and Brent: 1.3728 nm
bisections after bracketing: 24
diffusivity: 3.141e-16 cm^2/s
centre Al fraction at this Ld: 0.0118
Ld change, half mesh: -2.3e-05 nm
Ld change, 1.5 times box: 0.0e+00 nm
mesh 0.05 nm; half-box 40 nm
largest relative error of slope identity: 2.5e-05
largest Al-fraction error of erf profile: 8.1e-06
blueshift of directly diffused well: 39.99 meV
initial slopes e, hh: 19.88, 10.10 meV/nm^2
Ld from quadratic law: 1.155 nm
slope dS/d(Ld^2) at solution: 19.325 meV/nm^2
Ld error per 1 meV at 40 meV: 0.0188 nm
Ld error per 1 meV at 5 meV: 0.0487 nm
exciton binding before, after: 9.11, 9.30 meV
Ld change, exciton binding: 0.0035 nm
blueshift change, nonparabolicity: -0.34 meV
Ld change, nonparabolicity: 0.0064 nm
Ld change, well -/+ 0.283 nm: -0.0469, 0.0475 nm
Ld change, offset 0.65 to 0.60: 0.0066 nm
gap error for 5 K mismatch: 1.30 meV
Ld change, 5 K mismatch: 0.0244 nm
apparent Ld change, D/D0 = 0.5 to 1.5: -0.0990 nm
light-heavy hole splitting after: 17.91 meV
thermal energy: 6.64 meV
light-hole Boltzmann factor: 0.067
emission before: 1550.6 meV = 799.6 nm
emission after: 1590.6 meV = 779.5 nm
```
